# Linear Stability of a Flat Metal Deposit Fed by Diffusion: a program that tests the result

```python
"""Linear stability of a flat, diffusion-limited metal deposit.

Result under test: a ripple exp(i k x + s t) on the deposit grows at the rate
    s = Vm D q (G - ell cstar k^2) / (1 + delta q),   q = k coth(k L)
    G = (cb - ce)/(L + delta),   cstar = ce + beta delta G
so ripples longer than 2 pi sqrt(ell cstar / G) grow and shorter ones decay.
Symbols: Vm molar volume of metal, D ion diffusivity, L diffusion layer,
cb bulk concentration, ce flat-surface equilibrium concentration at the applied
potential, ell = gamma Vm/(R T) capillary length, delta = D/kf kinetic length
(kf = deposition rate constant), beta = share of the capillary energy acting on
the deposition barrier. Concentrations in the code are in units of cb.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar


def growth_formula(k, L, delta, ce, ell, beta):
    """Derived growth rate divided by Vm*D*cb."""
    G = (1 - ce) / (L + delta)
    cstar = ce + beta * delta * G
    q = k / np.tanh(k * L)
    return q * (G - ell * cstar * k**2) / (1 + delta * q)


def critical_k(L, delta, ce, ell, beta):
    G = (1 - ce) / (L + delta)
    return np.sqrt(G / (ell * (ce + beta * delta * G)))


def fastest_k(kc, delta):
    """Fastest ripple for a layer much thicker than the wavelength."""
    a = delta * kc
    return kc * brentq(lambda x: 1 - 3 * x**2 - 2 * a * x**3, 0, 1, xtol=1e-14)


def periodic_derivative(k, n):
    """Fourier differentiation matrix on n (odd) points of one wavelength."""
    i = np.arange(n)
    d = i[:, None] - i[None, :]
    s = np.sin(np.pi * d / n)
    s[d == 0] = 1.0
    m = 0.5 * (-1.0) ** d / s
    m[d == 0] = 0.0
    return k * m


def chebyshev_derivative(n):
    """Points s in [0, 1] (first one at the metal) and d/ds."""
    x = np.cos(np.pi * np.arange(n + 1) / n)
    w = np.ones(n + 1)
    w[0] = w[-1] = 2.0
    w *= (-1.0) ** np.arange(n + 1)
    dx = x[:, None] - x[None, :]
    m = np.outer(w, 1 / w) / (dx + np.eye(n + 1))
    m -= np.diag(m.sum(axis=1))
    return (1 - x) / 2, -2 * m


def growth_numeric(k, L, delta, ce, ell, beta, nz=40, nx=9):
    """Growth rate/(Vm D cb) from diffusion above a truly curved surface."""
    theta = 2 * np.pi * np.arange(nx) / nx
    eps = 1e-3 * min(1 / k, L)
    h = eps * np.cos(theta)
    hx = -eps * k * np.sin(theta)
    hxx = -eps * k**2 * np.cos(theta)
    root = np.sqrt(1 + hx**2)
    kappa = -hxx / root**3
    s, ds = chebyshev_derivative(nz)
    Ds = np.kron(ds, np.eye(nx))
    Dx = np.kron(np.eye(nz + 1), periodic_derivative(k, nx))
    S = np.repeat(s, nx)
    H, HX = np.tile(h, nz + 1), np.tile(hx, nz + 1)
    px = Dx - (HX * (1 - S) / (L - H))[:, None] * Ds
    pz = (1 / (L - H))[:, None] * Ds
    A = px @ px + pz @ pz
    b = np.zeros(A.shape[0])
    normal = pz[:nx] - hx[:, None] * px[:nx]
    A[:nx] = delta * normal / root[:, None]
    A[np.arange(nx), np.arange(nx)] -= np.exp(-beta * ell * kappa)
    b[:nx] = -ce * np.exp((1 - beta) * ell * kappa)
    A[-nx:] = 0.0
    A[-nx:, -nx:] = np.eye(nx)
    b[-nx:] = 1.0
    c = np.linalg.solve(A, b)
    return 2 * np.mean((normal @ c) * np.cos(theta)) / eps


def close(a, b, tol=1e-3):
    return abs(a - b) <= tol * abs(b)


# --- growth law against the curved-surface solution, round parameters ---
case = dict(L=1.0, delta=0.3, ce=0.2, ell=0.05, beta=0.5)
worst = 0.0
for k in (0.3, 2.0, 5.0, 10.0, 15.0):
    num, formula = growth_numeric(k, **case), growth_formula(k, **case)
    worst = max(worst, abs(num / formula - 1))
assert worst < 1e-3
kc_num = brentq(lambda k: growth_numeric(k, **case), 2, 15, xtol=1e-6)
assert close(kc_num, critical_k(**case))
assert growth_numeric(0.8 * kc_num, **case) > 0 > growth_numeric(1.2 * kc_num, **case)
# very long ripples: speed-up of a flat deposit by a thinner layer
assert close(growth_numeric(0.05, **case), 0.8 / 1.3**2, 3e-3)
# infinitely fast kinetics
u_test = 2.0
fast = dict(case, delta=0.0, ce=np.exp(-u_test))
kc_fast = brentq(lambda k: growth_numeric(k, **fast), 5, 20, xtol=1e-6)
assert close(kc_fast, np.sqrt(np.expm1(u_test) / (0.05 * 1.0)))
# ce = 0 (plateau with ce << beta delta G): cutoff set by kinetics, not by L
for L_test in (1.0, 2.0):
    plateau = dict(case, ce=0.0, L=L_test)
    kc_pl = brentq(lambda k: growth_numeric(k, **plateau), 5, 20, xtol=1e-6)
    assert close(kc_pl, 1 / np.sqrt(0.5 * 0.05 * 0.3))
# no capillary cutoff if ce and beta are both exactly 0, nor without surface energy
assert growth_numeric(30.0, **dict(case, ce=0.0, beta=0.0)) > 0
assert growth_numeric(30.0, **dict(case, ell=0.0)) > 0
# no supply gradient: capillarity alone flattens every ripple
for k in (1.0, 5.0):
    still = dict(case, ce=1.0)
    assert growth_numeric(k, **still) < 0
    assert close(growth_numeric(k, **still), growth_formula(k, **still))
# surface diffusion: rate -k^4 per unit mobility, from the flux on a real profile
k, e = 2.0, 1e-4
th = 2 * np.pi * np.arange(15) / 15
dx1 = periodic_derivative(k, 15)
prof = e * np.cos(th)
arc = np.sqrt(1 + (dx1 @ prof) ** 2)
curv = -(dx1 @ dx1 @ prof) / arc**3
flux = -(dx1 @ curv) / arc
assert close(2 * np.mean(-(dx1 @ flux) * np.cos(th)) / e, -k**4)

# --- worked example: zinc plating, rough typical values, SI inside ---
R, F, NA, kB = const.R, const.value("Faraday constant"), const.N_A, const.k
T, n = 298.15, 2
molar_mass, density = 65.4e-3, 7140.0
Vm = molar_mass / density
gamma, D, cb, L = 1.0, 7e-10, 100.0, 50e-6
i0, beta, eta = 50.0, 0.5, 0.150
conductivity, ionic_strength, eps_r = 20.0, 2000.0, 78.0
ell = gamma * Vm / (R * T)
scale = Vm * D * cb
i_lim = n * F * D * cb / L


def parameters(eta_V, beta=beta, ell=ell):
    u = n * F * eta_V / (R * T)
    kf = i0 / (n * F * cb) * np.exp(u / 2)
    return dict(L=L, delta=D / kf, ce=np.exp(-u), ell=ell, beta=beta)


p = parameters(eta)
delta, ce = p["delta"], p["ce"]
G = (1 - ce) / (L + delta)
cs = ce + delta * G
current = n * F * D * cb * G
v0 = scale * G
u = n * F * eta / (R * T)
cs_bv = brentq(lambda c: i0 * (c * np.exp(u / 2) - np.exp(-u / 2))
               - n * F * D * cb * (1 - c) / L, 0, 1, xtol=1e-15)
assert close(cs, cs_bv, 1e-8)
assert close(current, n * F * D * cb * (1 - cs_bv) / L, 1e-8)

kc = critical_k(**p)
km = fastest_k(kc, delta)
ks = np.geomspace(1e-2 / L, kc, 4000)
best = ks[np.argmax(growth_formula(ks, **p))]
opt = minimize_scalar(lambda y: -growth_formula(np.exp(y), **p) * L**2,
                      bounds=(np.log(best / 1.5), np.log(best * 1.5)),
                      method="bounded", options=dict(xatol=1e-9))
assert close(np.exp(opt.x), km)
s_max = scale * growth_formula(km, **p)
# the example itself, lengths in units of L
scaled = dict(L=1.0, delta=delta / L, ce=ce, ell=ell / L, beta=beta)
s_num = scale / L**2 * growth_numeric(km * L, nz=90, **scaled)
assert close(s_num, s_max)


# --- sizes of neglected effects ---
def growth_moving_transient(k):
    """Growth with advection by the moving frame and time-dependent diffusion."""
    g = G
    for _ in range(30):
        v = scale * g
        g = (1 - ce) / (-np.expm1(-v * L / D) * D / v + delta)
    v = scale * g
    cstar = ce + beta * delta * g

    def residual(s):
        m = v / (2 * D) + np.sqrt((v / (2 * D)) ** 2 + k**2 + s / D)
        grad = (g - ell * k**2 * cstar - v * g / (D * m)) / (delta + 1 / m)
        return s - scale * grad
    return brentq(residual, 0.5 * s_max, 1.5 * s_max, xtol=1e-15)


shift = growth_moving_transient(km) / s_max - 1
assert abs(shift) < 0.01
# Rough field of a uniform bath. In the steady layer the inert ions carry no net
# flux and electroneutrality sets the field, which is roughly twice as large here.
field = current / conductivity
migration = n * F * field * L / (R * T)
ohmic = delta * (n / 2) * F * field / (R * T)
omega = Vm / NA


def critical_with_surface_diffusion(Ds):
    B = Ds * omega ** (-2 / 3) * gamma * omega**2 / (kB * T)
    k0 = brentq(lambda k: scale * growth_formula(k, **p) - B * k**4,
                1e-2 / L, kc * 1.0001)
    return 2 * np.pi / k0


debye = np.sqrt(eps_r * const.epsilon_0 * kB * T
                / (2 * NA * const.e**2 * ionic_strength))

nm = 1e9
print("TESTS")
print(f"largest relative error of growth law: {worst:.1e}")
print(f"same, zinc example at fastest ripple: {abs(s_num / s_max - 1):.1e}")
print("INPUTS (zinc plating, rough typical values)")
print(f"temperature: {T:.2f} K; electrons per ion: {n}")
print(f"molar mass: {molar_mass*1e3:.1f} g/mol; density: {density/1e3:.2f} g/cm3")
print(f"surface energy: {gamma:.1f} J/m2; barrier share beta: {beta}")
print(f"ion diffusivity: {D*1e4:.1e} cm2/s")
print(f"bulk concentration: {cb/1e3:.2f} mol/L")
print(f"diffusion layer L: {L*1e6:.0f} um")
print(f"exchange current density: {i0/10:.1f} mA/cm2")
print(f"overpotential: {eta*1e3:.0f} mV")
print("FLAT DEPOSIT")
print(f"molar volume: {Vm*1e6:.2f} cm3/mol")
print(f"capillary length ell: {ell*nm:.2f} nm")
print(f"u = nF|eta|/RT: {u:.2f}")
print(f"rate constant kf: {D/delta*100:.4f} cm/s")
print(f"kinetic length delta: {delta*nm:.0f} nm")
print(f"ce/cb: {ce:.2e}; cs/cb: {cs:.4f}")
print(f"cstar/cb: {ce + beta*delta*G:.5f}")
print(f"limiting current density: {i_lim/10:.2f} mA/cm2")
print(f"current density: {current/10:.2f} mA/cm2; ratio {current/i_lim:.4f}")
print(f"deposit speed v0: {v0*nm:.2f} nm/s")
print("RIPPLES")
print(f"critical wavelength: {2*np.pi/kc*nm:.0f} nm")
print(f"plateau formula for it: {2*np.pi*np.sqrt(beta*ell*delta)*nm:.0f} nm")
print(f"if kinetics were infinitely fast: "
      f"{2*np.pi*np.sqrt(ell*L/np.expm1(u))*nm:.1f} nm")
print(f"a = delta*kc: {delta*kc:.1f}; x = k_fastest/kc: {km/kc:.4f}")
print(f"fastest wavelength: {2*np.pi/km*nm:.0f} nm")
print(f"largest growth rate: {s_max:.5f} 1/s; e-fold time {1/s_max:.1f} s")
print(f"metal deposited per e-fold: {v0/s_max*nm:.0f} nm")
t_run, a_start = 200.0, 1e-9
a_end = a_start * np.exp(s_max * t_run)
assert a_end * km < 0.2
print(f"ripple {a_start*nm:.0f} nm after {t_run:.0f} s: {a_end*nm:.1f} nm; "
      f"slope {a_end*km:.3f}")
print(f"metal deposited in that time: {v0*t_run*nm:.0f} nm")
for lam in (100e-9, 200e-9, 500e-9, 1e-6, 10e-6, 100e-6):
    rate = scale * growth_formula(2 * np.pi / lam, **p)
    print(f"wavelength {lam*nm:.0f} nm: rate {rate:.5f} 1/s")
print(f"rate for k -> 0: {v0/(L+delta):.6f} 1/s")
print("TREND WITH OVERPOTENTIAL")
for e_V in (0.05, 0.10, 0.15, 0.20):
    pe = parameters(e_V)
    kce = critical_k(**pe)
    ratio = (1 - pe["ce"]) * L / (L + pe["delta"])
    print(f"{e_V*1e3:.0f} mV: i/i_lim {ratio:.3f}, critical "
          f"{2*np.pi/kce*nm:.0f} nm, fastest "
          f"{2*np.pi/fastest_k(kce, pe['delta'])*nm:.0f} nm")
print("NEGLECTED EFFECTS")
print(f"moving frame (liquid at rest in the lab) and transients, change of top rate: {shift*100:.3f} %")
print(f"conductivity (rough): {conductivity*10:.0f} mS/cm")
print(f"migration/diffusion flux if field were i/conductivity: {migration*100:.1f} %")
print(f"ohmic/concentration drive of ripple, same field: {ohmic*100:.3f} %")
for Ds in (1e-14, 1e-12):
    print(f"critical, surface diffusivity {Ds*1e4:.0e} cm2/s: "
          f"{critical_with_surface_diffusion(Ds)*nm:.0f} nm")
for b in (0.25, 0.75):
    print(f"critical, beta {b}: "
          f"{2*np.pi/critical_k(**parameters(eta, beta=b))*nm:.0f} nm")
print(f"critical, doubled surface stiffness: "
      f"{2*np.pi/critical_k(**parameters(eta, ell=2*ell))*nm:.0f} nm")
print(f"Debye length at {ionic_strength/1e3:.0f} mol/L: {debye*nm:.2f} nm")
print("success")
```

Printed output:

```
TESTS
largest relative error of growth law: 7.6e-07
same, zinc example at fastest ripple: 1.3e-06
INPUTS (zinc plating, rough typical values)
temperature: 298.15 K; electrons per ion: 2
molar mass: 65.4 g/mol; density: 7.14 g/cm3
surface energy: 1.0 J/m2; barrier share beta: 0.5
ion diffusivity: 7.0e-06 cm2/s
bulk concentration: 0.10 mol/L
diffusion layer L: 50 um
exchange current density: 5.0 mA/cm2
overpotential: 150 mV
FLAT DEPOSIT
molar volume: 9.16 cm3/mol
capillary length ell: 3.69 nm
u = nF|eta|/RT: 11.68
rate constant kf: 0.0889 cm/s
kinetic length delta: 787 nm
ce/cb: 8.49e-06; cs/cb: 0.0155
cstar/cb: 0.00776
limiting current density: 27.02 mA/cm2
current density: 26.60 mA/cm2; ratio 0.9845
deposit speed v0: 12.62 nm/s
RIPPLES
critical wavelength: 240 nm
plateau formula for it: 240 nm
if kinetics were infinitely fast: 7.9 nm
a = delta*kc: 20.6; x = k_fastest/kc: 0.2671
fastest wavelength: 898 nm
largest growth rate: 0.01261 1/s; e-fold time 79.3 s
metal deposited per e-fold: 1002 nm
ripple 1 nm after 200 s: 12.4 nm; slope 0.087
metal deposited in that time: 2525 nm
wavelength 100 nm: rate -0.07463 1/s
wavelength 200 nm: rate -0.00674 1/s
wavelength 500 nm: rate 0.01122 1/s
wavelength 1000 nm: rate 0.01257 1/s
wavelength 10000 nm: rate 0.00530 1/s
wavelength 100000 nm: rate 0.00076 1/s
rate for k -> 0: 0.000249 1/s
TREND WITH OVERPOTENTIAL
50 mV: i/i_lim 0.553, critical 1756 nm, fastest 11705 nm
100 mV: i/i_lim 0.900, critical 637 nm, fastest 3173 nm
150 mV: i/i_lim 0.984, critical 240 nm, fastest 898 nm
200 mV: i/i_lim 0.998, critical 91 nm, fastest 262 nm
NEGLECTED EFFECTS
moving frame (liquid at rest in the lab) and transients, change of top rate: 0.044 %
conductivity (rough): 200 mS/cm
migration/diffusion flux if field were i/conductivity: 5.2 %
ohmic/concentration drive of ripple, same field: 0.041 %
critical, surface diffusivity 1e-10 cm2/s: 266 nm
critical, surface diffusivity 1e-08 cm2/s: 588 nm
critical, beta 0.25: 170 nm
critical, beta 0.75: 294 nm
critical, doubled surface stiffness: 339 nm
Debye length at 2 mol/L: 0.21 nm
success
```
